# Spacing of 60-degree misfit dislocations beneath relaxed Si0.7Ge0.3 on silicon: a program that tests the result

```python
"""
Spacing of 60-degree misfit dislocations under relaxed Si(1-x)Ge(x) on Si(001).

Result under test: S = d_film / f, with d = a / (2 sqrt 2) the in-plane edge
component of the Burgers vector and f = (a_film - a_sub) / a_sub the misfit.
S is the mean spacing of the parallel lines in one of two orthogonal sets.
For x = 0.3 this is about 16 nm, uncertain by about 1 nm through a_film.
The upper end of that range is favoured: with bowing, which describes the
alloy better than a straight line, S is close to 17 nm at room temperature.

Symbols: a = cubic lattice parameter (nm), b = Burgers vector,
u = line direction, m = in-plane direction normal to the line,
R = relaxed fraction of the misfit, h = film thickness (nm),
nu = Poisson ratio. Elastic energies are in units of the shear modulus.
"""
import itertools
import numpy as np
from scipy import constants
from scipy.optimize import minimize_scalar

# ---------- inputs: silicon from CODATA, the others rough typical values
a_si = constants.value("lattice parameter of silicon") * 1e9
x_ge = 0.30
mismatch_ge = 0.042
bowing = 0.0027            # nm
alpha_si, alpha_ge = 3e-6, 6e-6   # 1/K, rough means over the range
delta_T = 600.0            # K, growth temperature minus room temperature
nu = 0.28
h = 1000.0                 # nm
a_ge = a_si * (1 + mismatch_ge)


def alloy_parameter(theta):
    return a_si + x_ge * (a_ge - a_si) - theta * x_ge * (1 - x_ge)


def edge_component(a):
    return a / (2 * np.sqrt(2))


def spacing(misfit):
    """Derived formula: film plane spacing divided by relieved misfit."""
    return edge_component(a_si * (1 + misfit)) / misfit


# ---------- Burgers vectors: enumerate all (a/2)<110>, classify by geometry
u = np.array([1, -1, 0]) / np.sqrt(2)
m = np.array([1, 1, 0]) / np.sqrt(2)
z = np.array([0, 0, 1.0])
burgers = [np.array(v) * a_si / 2
           for v in itertools.product([-1, 0, 1], repeat=3)
           if np.count_nonzero(v) == 2]
assert len(burgers) == 12
b_len = np.linalg.norm(burgers[0])


def line_angle(b):
    cosine = min(1.0, abs(b @ u) / np.linalg.norm(b))
    return np.degrees(np.arccos(cosine))


sixty = [b for b in burgers if abs(line_angle(b) - 60) < 1e-6 and b @ m > 0]
ninety = [b for b in burgers if abs(line_angle(b) - 90) < 1e-6 and b @ m > 0]
assert len(sixty) == 4 and len(ninety) == 1
b_edge = edge_component(a_si)
for b in sixty:
    assert np.isclose(b @ m, b_edge, rtol=1e-12)
    assert np.isclose(abs(b @ u), b_edge, rtol=1e-12)
    assert np.isclose(abs(b @ z), a_si / 2, rtol=1e-12)
    normal = np.abs(np.cross(b, u))
    assert np.allclose(normal, normal[0]) and normal[0] > 0   # {111} glide
normal_90 = np.cross(ninety[0], u)
assert np.allclose(normal_90[:2], 0) and abs(normal_90[2]) > 0  # (001) glide
# Equal numbers of the four variants leave only the misfit-relieving part.
assert np.allclose(np.mean(sixty, axis=0), b_edge * m, atol=1e-12)


def is_lattice_vector(v):
    """Test a vector against the face-centred cubic translations."""
    w = 2 * v / a_si
    n = np.rint(w)
    return bool(np.allclose(w, n, atol=1e-9) and int(n.sum()) % 2 == 0)


assert all(is_lattice_vector(b) for b in sixty)
assert not is_lattice_vector(b_edge * m)

# ---------- plane spacing along m, from atoms of the diamond structure
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
basis = np.vstack([fcc, fcc + 0.25])
cells = np.array(list(itertools.product(range(4), repeat=3)))
atoms = a_si * (cells[:, None, :] + basis[None, :, :]).reshape(-1, 3)
levels = np.unique(np.round(atoms @ m, 8))
plane_gaps = np.diff(levels)
assert np.allclose(plane_gaps, b_edge, atol=1e-7)


# ---------- locate extra substrate planes in two explicit rows of planes
def located_spacing(a_film, length=20000.0):
    """Mean distance between places where a substrate plane has no partner."""
    d_sub, d_film = edge_component(a_si), edge_component(a_film)
    position = np.arange(int(length / d_film)) * d_film
    partner = np.rint(position / d_sub).astype(int)
    skipped = position[1:][np.diff(partner) == 2]
    assert np.all(np.isin(np.diff(partner), [1, 2]))
    uncertainty = 2 * d_film / (len(skipped) - 1)
    return np.mean(np.diff(skipped)), uncertainty, len(skipped)


a_line, a_bowed = alloy_parameter(0.0), alloy_parameter(bowing)
f_line, f_bowed = a_line / a_si - 1, a_bowed / a_si - 1
S_line, S_bowed = spacing(f_line), spacing(f_bowed)
located = {}
for name, a_film, S in [("line", a_line, S_line), ("bowed", a_bowed, S_bowed)]:
    mean_gap, error, count = located_spacing(a_film)
    assert abs(mean_gap - S) < error
    located[name] = (mean_gap, count)
assert S_line < 16 < S_bowed
S_mid = (S_line + S_bowed) / 2
assert abs(S_mid - 16) < 0.5 and (S_bowed - S_line) / 2 < 1

# ---------- partial relaxation: film retains part of its compression
R = 0.90
S_partial = spacing(R * f_bowed)
gap_partial, error, _ = located_spacing(a_si + R * (a_bowed - a_si))
assert abs(gap_partial - S_partial) < error
assert abs(S_partial / (S_bowed / R) - 1) < 2 * f_bowed

# ---------- relaxation at growth temperature
alpha_film = (1 - x_ge) * alpha_si + x_ge * alpha_ge
f_hot = (a_bowed * (1 + alpha_film * delta_T)
         / (a_si * (1 + alpha_si * delta_T)) - 1)
shift_estimate = x_ge * (alpha_ge - alpha_si) * delta_T
assert abs((f_hot - f_bowed) / shift_estimate - 1) < 0.02
S_hot = spacing(f_hot)
assert S_hot < S_bowed

# ---------- residual strain: line energy against film strain energy
# Screw-type line energy, by integrating the shear energy over radius.
log_radius = np.linspace(np.log(b_len), np.log(h), 2001)
radius = np.exp(log_radius)
shear = b_len / (2 * np.pi * radius)
integrand = 0.5 * shear**2 * 2 * np.pi * radius * radius
line_energy_numeric = np.sum(
    (integrand[1:] + integrand[:-1]) / 2 * np.diff(log_radius))
line_energy = b_len**2 * np.log(h / b_len) / (4 * np.pi)
assert np.isclose(line_energy_numeric, line_energy, rtol=1e-9)
biaxial = 2 * (1 + nu) / (1 - nu)
strain_left = line_energy / (biaxial * h * b_edge)
lame = 2 * nu / (1 - 2 * nu)


def film_energy_density(strain):
    """Isotropic elastic energy after free relaxation along the normal."""
    def energy(vertical):
        trace = 2 * strain + vertical
        return 2 * strain**2 + vertical**2 + lame * trace**2 / 2
    return minimize_scalar(energy, bounds=(-3 * strain, 3 * strain),
                           method="bounded", options={"xatol": 1e-12}).fun


def total_energy(strain):
    lines_per_length = (f_bowed - strain) / b_edge
    return h * film_energy_density(strain) + 2 * lines_per_length * line_energy


best = minimize_scalar(total_energy, bounds=(1e-6, 2e-3), method="bounded",
                       options={"xatol": 1e-10})
assert abs(best.x / strain_left - 1) < 1e-3
S_residual = spacing(f_bowed - strain_left)

# ---------- printed numbers
print(f"Ge fraction x: {x_ge:.2f}")
print(f"Si lattice parameter: {a_si:.4f} nm")
print(f"Ge-Si mismatch, rough input: {100 * mismatch_ge:.1f} %")
print(f"Ge lattice parameter from it: {a_ge:.4f} nm")
print(f"bowing parameter theta, rough input: {bowing:.4f} nm")
print(f"Burgers vector length b: {b_len:.4f} nm")
print(f"in-plane edge component b_e: {b_edge:.4f} nm")
print(f"screw component: {abs(sixty[0] @ u):.4f} nm")
print(f"vertical component: {abs(sixty[0] @ z):.4f} nm")
print(f"full edge component b sin 60: {b_len * np.sin(np.pi / 3):.4f} nm")
print(f"(220) plane spacing from atoms: {np.mean(plane_gaps):.4f} nm")
print(f"number of relieving 60-degree variants: {len(sixty)}")
for label, key, a_film, f, S in [
        ("straight line", "line", a_line, f_line, S_line),
        ("with bowing", "bowed", a_bowed, f_bowed, S_bowed)]:
    print(f"{label}: alloy lattice parameter: {a_film:.4f} nm")
    print(f"{label}: misfit f: {100 * f:.3f} %")
    print(f"{label}: simple estimate b_e/f: {b_edge / f:.2f} nm")
    print(f"{label}: spacing S = d_film/f: {S:.2f} nm")
    print(f"{label}: S from located extra planes: {located[key][0]:.2f} nm")
    print(f"{label}: extra planes found in 20 um: {located[key][1]}")
    print(f"{label}: film planes per spacing: {1 / f:.1f}")
    print(f"{label}: substrate planes per spacing: {1 / f + 1:.1f}")
print(f"midpoint of the two spacings: {S_mid:.1f} nm")
print(f"half the difference: {(S_bowed - S_line) / 2:.1f} nm")
print(f"line length per area, both sets, at midpoint: {2e7 / S_mid:.2e} 1/cm")
ratio_90 = (ninety[0] @ m) / b_edge
print(f"90-degree type, useful component / b_e: {ratio_90:.2f}")
print(f"90-degree type, spacing at midpoint: {ratio_90 * S_mid:.1f} nm")
print("The effects below start from the spacing with bowing.")
print(f"relaxed fraction R = {R:.2f}: spacing: {S_partial:.2f} nm")
print(f"expansion coefficients Si, Ge, rough: {alpha_si:.0e}, {alpha_ge:.0e} 1/K")
print(f"growth minus room temperature, rough: {delta_T:.0f} K")
print(f"misfit at growth temperature: {100 * f_hot:.3f} %")
print(f"spacing set at growth temperature: {S_hot:.2f} nm")
print(f"thermal change of spacing: {100 * (S_hot / S_bowed - 1):.1f} %")
print(f"film thickness h: {h:.0f} nm; Poisson ratio, rough: {nu:.2f}")
print(f"residual strain, formula: {100 * strain_left:.4f} %")
print(f"residual strain, energy minimum: {100 * best.x:.4f} %")
print(f"spacing with residual strain: {S_residual:.2f} nm")
print(f"residual-strain change: {100 * (S_residual / S_bowed - 1):.1f} %")
print("ALL CHECKS PASSED")
```

It prints:

```
Ge fraction x: 0.30
Si lattice parameter: 0.5431 nm
Ge-Si mismatch, rough input: 4.2 %
Ge lattice parameter from it: 0.5659 nm
bowing parameter theta, rough input: 0.0027 nm
Burgers vector length b: 0.3840 nm
in-plane edge component b_e: 0.1920 nm
screw component: 0.1920 nm
vertical component: 0.2716 nm
full edge component b sin 60: 0.3326 nm
(220) plane spacing from atoms: 0.1920 nm
number of relieving 60-degree variants: 4
straight line: alloy lattice parameter: 0.5499 nm
straight line: misfit f: 1.260 %
straight line: simple estimate b_e/f: 15.24 nm
straight line: spacing S = d_film/f: 15.43 nm
straight line: S from located extra planes: 15.43 nm
straight line: extra planes found in 20 um: 1296
straight line: film planes per spacing: 79.4
straight line: substrate planes per spacing: 80.4
with bowing: alloy lattice parameter: 0.5494 nm
with bowing: misfit f: 1.156 %
with bowing: simple estimate b_e/f: 16.62 nm
with bowing: spacing S = d_film/f: 16.81 nm
with bowing: S from located extra planes: 16.81 nm
with bowing: extra planes found in 20 um: 1190
with bowing: film planes per spacing: 86.5
with bowing: substrate planes per spacing: 87.5
midpoint of the two spacings: 16.1 nm
half the difference: 0.7 nm
line length per area, both sets, at midpoint: 1.24e+06 1/cm
90-degree type, useful component / b_e: 2.00
90-degree type, spacing at midpoint: 32.2 nm
The effects below start from the spacing with bowing.
relaxed fraction R = 0.90: spacing: 18.65 nm
expansion coefficients Si, Ge, rough: 3e-06, 6e-06 1/K
growth minus room temperature, rough: 600 K
misfit at growth temperature: 1.210 %
spacing set at growth temperature: 16.06 nm
thermal change of spacing: -4.5 %
film thickness h: 1000 nm; Poisson ratio, rough: 0.28
residual strain, formula: 0.0135 %
residual strain, energy minimum: 0.0135 %
spacing with residual strain: 17.00 nm
residual-strain change: 1.2 %
ALL CHECKS PASSED
```
